# Gd spin moment in magnetic Compton scattering: what moves when I change one thing?

**Question.** A ferromagnetic model of Gd metal has seven parallel 4f spins and a weakly polarised conduction band. I scatter circularly polarised X-rays from it and reverse the helicity. How do the area of the magnetic profile, its height at zero momentum and the helicity asymmetry respond if I

1. reverse the conduction polarisation,
2. move the detector from backward to forward angles,
3. raise the photon energy,
4. contract the 4f orbital,
5. add an eighth 4f electron?

I change one item at a time and return to the starting state in between.

## Conventions and the result I use

The photon goes from wavevector $\mathbf k_1$ to $\mathbf k_2$ through the angle $\theta$. The component of the initial electron momentum along $\mathbf k_1-\mathbf k_2$ is $p_z$. Momenta are in units of $\hbar/a_0$, and profiles are in electrons per atom per unit of momentum. The unit vector $\mathbf s$ gives the direction of the 4f *spin*, which I call "up"; the magnetic moment points the opposite way. $P_c=+1$ means positive helicity. I take $g=2$ for the electron spin.

The premises are photon energies away from resonances, $\tau=\hbar k/mc$ kept to first order, and the impulse limit, in which each electron scatters as a free particle with its initial momentum. At this order I may set $k_1=k_2=k$ inside the magnetic term.

For a free electron at rest, with plane waves $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$, the amplitude is proportional to

$$A=\boldsymbol\epsilon_2^*\cdot\boldsymbol\epsilon_1-\frac{i\tau}{2}\,\boldsymbol\sigma\cdot\mathbf B,$$

$$\mathbf B=\boldsymbol\epsilon_2^*\times\boldsymbol\epsilon_1+(\hat{\mathbf k}_2\times\boldsymbol\epsilon_2^*)(\hat{\mathbf k}_2\cdot\boldsymbol\epsilon_1)-(\hat{\mathbf k}_1\times\boldsymbol\epsilon_1)(\hat{\mathbf k}_1\cdot\boldsymbol\epsilon_2^*)-(\hat{\mathbf k}_2\times\boldsymbol\epsilon_2^*)\times(\hat{\mathbf k}_1\times\boldsymbol\epsilon_1).$$

I square it, sum over the unobserved final polarisation and keep the interference term. For positive helicity this gives

$$\sum|A|^2=\tfrac12\left[1+\cos^2\theta+\tau(\cos\theta-1)\,\mathbf s\cdot(\hat{\mathbf k}_1\cos\theta+\hat{\mathbf k}_2)\right].$$

Negative helicity reverses the last term. Weighting the two spin directions with their momentum densities $n_\uparrow$ and $n_\downarrow$ turns this into

$$\frac{d^2\sigma}{d\Omega\,d\omega_2}\propto(1+\cos^2\theta)J(p_z)+(\cos\theta-1)P_c\,\tau\,\mathbf s\cdot(\hat{\mathbf k}_1\cos\theta+\hat{\mathbf k}_2)\,J_{\rm mag}(p_z),$$

$$J=\iint(n_\uparrow+n_\downarrow)\,dp_x\,dp_y,\qquad J_{\rm mag}=\iint(n_\uparrow-n_\downarrow)\,dp_x\,dp_y.$$

Integrating the second profile over $p_z$ counts the spins:

$$\int J_{\rm mag}\,dp_z=N_\uparrow-N_\downarrow=m_{\rm spin}/\mu_B .$$

Where has the orbital moment gone? In the impulse limit the spinless part of the amplitude is a bilinear form in the two polarisation vectors, with real coefficients even when the electron moves. The summed square of such a form is the same for $\hat{\mathbf x}+i\hat{\mathbf y}$ and $\hat{\mathbf x}-i\hat{\mathbf y}$. Orbital motion therefore leaves no helicity difference.

I set $\mathbf s$ along the beam. Then $\mathbf s\cdot(\hat{\mathbf k}_1\cos\theta+\hat{\mathbf k}_2)=2\cos\theta$, and the asymmetry is

$$R=\frac{I(+P_c)-I(-P_c)}{I(+P_c)+I(-P_c)}=P_c\,\tau\,G(\theta)\,\frac{J_{\rm mag}}{J},\qquad G=-\frac{2\cos\theta\,(1-\cos\theta)}{1+\cos^2\theta}.$$

## The starting state

**4f part.** I give each 4f electron the radial function $r^3e^{-\zeta r}$ with an assumed $\zeta=$ 6 per $a_0$. Its momentum amplitude is proportional to $p^3/(p^2+\zeta^2)^5$. The half-filled shell is spherical, so with $x=p/\zeta$ its profile is

$$J_f(p_z)=\frac{7}{2\zeta}\,\frac{\int_{|p_z|/\zeta}^{\infty}x^7(1+x^2)^{-10}dx}{\int_0^\infty x^8(1+x^2)^{-10}dx},\qquad J_f(0)=\frac{7}{2\zeta}\,\frac{B(4,6)}{B(9/2,11/2)},$$

where $B(a,b)$ is the beta function. The central value is 0.690.

**Conduction part.** I assume 3 free electrons per atom, a spin excess $m_c=$ 0.6 parallel to the 4f spin, and a Fermi momentum $p_0=$ 0.75 in the unpolarised state. With $N_{\uparrow,\downarrow}=(N_c\pm m_c)/2$, the two Fermi spheres have radii $p_{\uparrow,\downarrow}=p_0(2N_{\uparrow,\downarrow}/N_c)^{1/3}$. Slicing a uniformly filled sphere gives $3N(p_F^2-p_z^2)/(4p_F^3)$, so at the centre

$$J_c(0)=\frac34\left(\frac{N_\uparrow}{p_\uparrow}-\frac{N_\downarrow}{p_\downarrow}\right),$$

which is 0.401. For small $m_c$ this becomes $m_c/(2p_0)$.

The area is then 7.60, and the central height is $J_{\rm mag}(0)=$ 1.09. The beam has $P_c=$ 0.6 and an energy of 80 keV, and the detector sits at 170°. For the charge profile, core electrons included, I assume $J(0)=$ 15. The asymmetry at $p_z=0$ is 1.36 %.

## Change 1: reverse the conduction polarisation

*Reasoning.* Swapping the two Fermi spheres leaves $J$ alone and changes the sign of the conduction part of $J_{\rm mag}$. Both the area and the centre must fall. By how much? The conduction moment sits within a narrow momentum range, so each of its magnetons contributes about $1/(2p_0)$ at the centre. A 4f magneton contributes $J_f(0)/7$, which is smaller by a factor of 6.76. I therefore expect a modest loss of area and a much larger relative loss at the centre.

*Calculation.* The area changes by $-2m_c$, from 7.60 to 6.40, a loss of 15.8 %. The centre changes by $-2J_c(0)$, from 1.09 to 0.289, a loss of 73.5 %. The asymmetry there falls to 0.359 % but keeps its sign, because the 4f part is still larger than the conduction part.

For $|p_z|>p_\uparrow$, with $p_\uparrow=$ 0.797, neither Fermi sphere contributes. The reversal changes nothing there, and that region shows the 4f profile alone.

## Change 2: move the detector forward

The new angle is 60°.

*Reasoning.* The factor $\cos\theta-1$ stays negative, while $2\cos\theta$ goes from negative to positive. The asymmetry must change sign and pass through zero at $\theta=\pi/2$, even though the sample has kept its full spin moment. The numerator of $G$ also shrinks in size, by a factor of 7.82. The denominator lies between 1 and 2 and can offset at most a factor of 2 of this, so the new signal must be weaker.

*Calculation.* $G$ goes from 1.98 to −0.400. The model profiles are isotropic, so the rotation of the $p_z$ axis leaves them unchanged. With $J(0)$ held fixed, the asymmetry goes from 1.36 % to −0.273 %.

The area of $J_{\rm mag}$ remains 7.60. If I overlooked the sign of $G$ in the analysis, I would report a reversed moment for a sample in which no spin has turned.

## Change 3: raise the photon energy

The energy goes from 80 to 120 keV at the original angle.

*Reasoning.* The charge term is of order $\tau^0$ and the magnetic term of order $\tau^1$. Their ratio grows in proportion to the energy, with unchanged sign. The spin density is a property of the sample and does not respond.

*Calculation.* $\tau$ goes from 0.157 to 0.235. The central asymmetry rises from 1.36 % to 2.03 %, a factor of 1.50. Both the area and $J_{\rm mag}(0)$ keep their values.

## Change 4: contract the 4f orbital

I raise $\zeta$ from 6 to an assumed 7.

*Reasoning.* An orbital that is narrower in space is broader in momentum. The number of spins is fixed, so the 4f profile must fall at the centre and rise further out. The area cannot respond. This change therefore has no single sign: the answer depends on where I look.

*Calculation.* The 4f height at the centre scales as $1/\zeta$ and falls from 0.690 to 0.591. The conduction part does not take part, so the total height falls by the smaller fraction of 9.03 %, to 0.992. At $p_z=$ 6 the 4f profile rises from 0.175 to 0.251.

A lower centre alone thus does not tell me that spin moment has been lost. Change 1 and change 4 both lower it, and the area separates them.

## Change 5: add an eighth 4f electron

*Reasoning.* The shell already holds seven up spins, so the Pauli principle makes the eighth electron a down spin. The 4f spin excess drops from 7 to 6. By Hund's rules the new electron brings an orbital angular momentum of 3 along the total spin. In the fully aligned state, spin and orbital moments add. The total moment should rise while the Compton area falls.

*Calculation.* I hold the conduction spin excess fixed and give the conduction band no orbital moment. The 4f moment goes from 7 to $2\cdot3+3=9$ Bohr magnetons. The total therefore goes from 7.60 to 9.60, and the area of $J_{\rm mag}$ goes from 7.60 to 6.60. The changes are $+2$ and $-1$; the difference of 3 is the orbital moment that the helicity signal does not contain.

I predict the area alone here. The added electron is not spherically distributed, so its contribution at $p_z=0$ depends on the direction of the scattering vector.

## Summary of the responses

| Change | Area of $J_{\rm mag}$ | $J_{\rm mag}(0)$ | $R$ at $p_z=0$, in % |
|---|---|---|---|
| starting state | 7.60 | 1.09 | 1.36 |
| conduction spins reversed | 6.40 | 0.289 | 0.359 |
| detector moved forward | 7.60 | 1.09 | −0.273 |
| photon energy raised | 7.60 | 1.09 | 2.03 |
| 4f contracted | 7.60 | 0.992 | not evaluated |
| eighth 4f electron | 6.60 | not evaluated | not evaluated |

The angle and the energy act on the factor $\tau G$ in front of the profile. The 4f contraction redistributes a fixed area. Reversing the conduction spins or adding a 4f electron changes the spin count, and these are the two changes in the list that move the area.